**Penning ionization and the breakdown voltage of neon with 0.1% argon**

The program finds the voltage at which $(a_i+f\varphi a_x)pd=\ln(1+1/\gamma)$, where $a_i$ and $a_x$ are the ionization and excitation coefficients, $f$ is the fraction of metastables that ionize argon, $\varphi$ is the metastable fraction of excitations, $p$ is pressure, $d$ is the gap and $\gamma$ is the number of electrons per ion that escape the cathode without being scattered back into it. CCSD energies of free atoms and ions, with estimated spin-orbit shifts, are asserted to place both neon metastables above argon's ionization energy and below neon's. A 12-state diagonalization confirms the spin-orbit shifts of the $J=2$ and $J=0$ levels. A transport calculation with weak metastable diffusion must reproduce the local breakdown voltage within 2%. A random-flight simulation of electrons multiplying in time, rather than across the gap, must agree with the energy budget within 7%, show more excitation than ionization, and show growth at least 1.3 times larger with Penning births. The output gives about 270 V for pure neon and 122 V for the mixture, with rough transport parameters. It also shows that halving the metastable yield raises the mixture's value to about 171 V, the largest of the separate changes tried.

## Program and output

```python
"""Penning effect: why a trace of argon lowers the breakdown voltage of neon.

Result under test: breakdown occurs when
    (a_i + f*phi*a_x) * p*d = ln(1 + 1/gamma),
with the excitation coefficient a_x fixed by the electron energy budget
    e = a_x*E_m + a_i*(I_Ne + eps) + f*phi*a_x*(eps - delta).
a_i, a_x : ionizations, excitations per electron per cm of drift per Torr
e        : reduced field V/(p*d), V/(cm Torr)
E_m      : neon metastable energy; I_Ne, I_Ar : ionization energies (eV)
delta    : E_m - I_Ar; eps : mean electron energy (eV)
f        : fraction of metastables that ionize argon
phi      : fraction of excitations that end as metastables
gamma    : electrons per ion that escape the cathode (not scattered back)
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
HARTREE = const.value("Hartree energy in eV")


# ---------- free-atom energies ----------
def atom_energy(symbol, charge, spin, basis_name):
    """CCSD and MP2 energies in hartree, with the mean-field object."""
    basis = list(gto.basis.load(basis_name, symbol))
    basis += [[0, [0.035, 1.0]], [1, [0.025, 1.0]]]
    mol = gto.M(atom=symbol + " 0 0 0", charge=charge, spin=spin,
                basis={symbol: basis}, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    if not mf.converged:
        second = mf.newton()
        second.kernel(mf.mo_coeff, mf.mo_occ)
        mf = second
    assert mf.converged
    coupled = cc.UCCSD(mf, frozen=1 if symbol == "Ne" else 5)
    coupled.incore_complete = True    # keep working arrays in memory
    coupled.max_cycle = 100
    coupled.kernel()
    assert coupled.converged
    return np.array([coupled.e_tot, mf.e_tot + coupled.emp2]), mf


def energy_differences(basis_name):
    """Rows: Ne triplet, Ne ion, Ar ion; columns: CCSD, MP2 (eV)."""
    ne, mf_ne = atom_energy("Ne", 0, 0, basis_name)
    triplet, mf_triplet = atom_energy("Ne", 0, 2, basis_name)
    ne_ion, _ = atom_energy("Ne", 1, 1, basis_name)
    ar, mf_ar = atom_energy("Ar", 0, 0, basis_name)
    ar_ion, _ = atom_energy("Ar", 1, 1, basis_name)
    values = np.array([triplet - ne, ne_ion - ne, ar_ion - ar]) * HARTREE
    return values, mf_ne, mf_triplet, mf_ar


small_basis = energy_differences("aug-cc-pvdz")[0][:, 0]
large_basis, mf_ne, mf_triplet, mf_ar = energy_differences("aug-cc-pvtz")
E_triplet, I_Ne, I_Ar_centre = large_basis[:, 0]
margin_mp2 = large_basis[0, 1] - large_basis[2, 1]

# The excited electron must really be in an s orbital of a triplet.
assert abs(mf_triplet.spin_square()[0] - 2.0) < 0.05
labels = mf_triplet.mol.ao_labels(fmt=None)
s_index = [i for i, label in enumerate(labels) if label[2].endswith("s")]
outer = mf_triplet.mo_coeff[0][:, 5][s_index]
overlap = mf_triplet.get_ovlp()[np.ix_(s_index, s_index)]
s_weight = outer @ overlap @ outer
assert s_weight > 0.9


def spin_orbit_constant(mf, first, nuclear_charge):
    """Bare-nucleus estimate for the outer p shell, in eV."""
    r = np.geomspace(1e-6, 40.0, 4000)
    points = np.zeros((r.size, 3))
    points[:, 2] = r
    ao = mf.mol.eval_gto("GTOval_sph", points)
    shell = ao @ mf.mo_coeff[0][:, first:first + 3]
    inverse_cube = trapezoid(4*np.pi/3*(shell**2).sum(axis=1)/r, r)
    return 0.5*const.alpha**2*nuclear_charge*inverse_cube*HARTREE


zeta_Ne = spin_orbit_constant(mf_ne, 2, 10)
zeta_Ar = spin_orbit_constant(mf_ar, 6, 18)
E_m = E_triplet - zeta_Ne/2
E_m_upper = E_triplet + zeta_Ne
I_Ar = I_Ar_centre - zeta_Ar/2
delta = E_m - I_Ar
assert I_Ar < E_m < E_m_upper < I_Ne
assert small_basis[0] > small_basis[2]

# Diagonalize hole orbital momentum, hole spin and outer-electron spin.
root = 1/np.sqrt(2)
orbital = [root*np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]]),
           root*np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]]),
           np.diag([1, 0, -1])]
half_spin = [0.5*np.array([[0, 1], [1, 0]]),
             0.5*np.array([[0, -1j], [1j, 0]]), 0.5*np.diag([1, -1])]
hamiltonian = np.zeros((12, 12), complex)
spin_product = np.zeros((12, 12), complex)
for l_k, s_k in zip(orbital, half_spin):
    hamiltonian -= zeta_Ne*np.kron(np.kron(l_k, s_k), np.eye(2))
    spin_product += np.kron(np.eye(3), np.kron(s_k, s_k))
singlet_shift = 0.2
hamiltonian += singlet_shift*(0.25*np.eye(12) - spin_product)
levels = np.linalg.eigvalsh(hamiltonian)
assert np.isclose(levels, -zeta_Ne/2, atol=1e-10).sum() == 5
assert np.isclose(levels, zeta_Ne, atol=1e-10).sum() == 1

# ---------- lamp-like gap, rough typical parameters ----------
pressure, gap, temperature = 50.0, 0.2, 300.0       # Torr, cm, K
argon_fraction, gamma = 1e-3, 0.05
C_ion, D_ion = 8.0, 17.0       # 1/(cm Torr), sqrt(V/(cm Torr))
phi, mean_energy = 0.5, 10.0   # dimensionless, eV
k_penning = 1e-10              # cm3/s
k_loss = 5e-34                 # cm6/s, loss in collisions with neon
diffusion_torr = 150.0         # cm2 Torr/s
density_per_torr = const.torr/(const.k*temperature)*1e-6
density = pressure*density_per_torr
pd = pressure*gap
rate_loss = k_loss*density**2


def penning_fraction(x):
    rate = k_penning*x*density
    return rate/(rate + rate_loss)


def excitation(e, a_i, f_phi, eps):
    return (e - a_i*(I_Ne + eps))/(E_m + f_phi*(eps - delta))


def coefficients(voltage, f_phi):
    e = voltage/pd
    a_i = C_ion*np.exp(-D_ion/np.sqrt(e))
    return a_i, excitation(e, a_i, f_phi, mean_energy)


def breakdown(x, g=gamma, yield_m=phi):
    f_phi = penning_fraction(x)*yield_m

    def excess(voltage):
        a_i, a_x = coefficients(voltage, f_phi)
        return (a_i + f_phi*a_x)*pd - np.log(1 + 1/g)
    return brentq(excess, 20.0, 600.0)


needed_log = np.log(1 + 1/gamma)
f = penning_fraction(argon_fraction)
V_neon = pd*(D_ion/np.log(C_ion*pd/needed_log))**2
V_mix = breakdown(argon_fraction)
V_simple = needed_log*(E_m/(f*phi) + mean_energy - delta)
assert abs(breakdown(0.0)/V_neon - 1) < 1e-8
assert V_mix < V_neon
assert 0 < V_simple/V_mix - 1 < 0.15


# ---------- nonlocal balance: metastables may diffuse ----------
def transport(voltage, x, diffusion, cells=800):
    """Electron gain and metastable flux to cathode per initial electron."""
    h = gap/cells
    n = cells + 1
    a_i, a_x = coefficients(voltage, penning_fraction(x)*phi)
    rate = k_penning*x*density
    step = sparse.diags([-1/h, 1/h], [0, 1], shape=(cells, n))
    average = sparse.diags([0.5, 0.5], [0, 1], shape=(cells, n))
    first = sparse.csr_matrix(([1.0], ([0], [0])), shape=(1, n))
    electron = sparse.vstack([first, step - pressure*a_i*average])
    births = sparse.vstack([sparse.csr_matrix((1, n)), -rate*average])
    inside = np.ones(n)
    inside[[0, -1]] = 0
    interior = sparse.diags(inside)
    laplace = sparse.diags([1, -2, 1], [-1, 0, 1], shape=(n, n))/h**2
    metastable = interior @ (diffusion*laplace
                             - (rate + rate_loss)*sparse.eye(n))
    metastable = metastable + sparse.diags(1 - inside)
    source = phi*pressure*a_x*interior
    matrix = sparse.bmat([[electron, births], [source, metastable]])
    right = np.zeros(2*n)
    right[0] = 1
    answer = spsolve(matrix.tocsc(), right)
    return answer[n - 1], diffusion*answer[n + 1]/h


def transport_breakdown(diffusion):
    def excess(voltage):
        gain, _ = transport(voltage, argon_fraction, diffusion)
        return np.log(gamma*(gain - 1))
    return brentq(excess, 60.0, 400.0, xtol=1e-5)


diffusion = diffusion_torr/pressure
V_local_limit = transport_breakdown(diffusion/30)
V_diffusing = transport_breakdown(diffusion)
# Remaining diffusion and grid error justify a tolerance of 2 percent.
assert abs(V_local_limit/V_mix - 1) < 0.02
gain_neon, flux_neon = transport(V_neon, 0.0, diffusion)
assert abs(gamma*(gain_neon - 1) - 1) < 0.01
hits_per_ion = flux_neon/(gain_neon - 1)
V_neon_hits = breakdown(0.0, g=gamma*(1 + hits_per_ion))


# ---------- random-flight simulation of electrons ----------
def swarm(e, f_phi, seed, n=2000, burn=1500, samples=3000):
    """Fixed-size sample of a growing swarm; speeds in sqrt(eV)."""
    rng = np.random.default_rng(seed)
    elastic_area = 2e-16       # cm2, crude neon-like value
    max_frequency = density_per_torr*2.6e-16*10.0
    mass_ratio = const.m_e/(20.18*const.atomic_mass)

    def directions(count):
        cosine = 2*rng.random(count) - 1
        angle = 2*np.pi*rng.random(count)
        sine = np.sqrt(1 - cosine**2)
        return np.array([sine*np.cos(angle), sine*np.sin(angle), cosine])

    u = directions(n)*np.sqrt(8.0)
    drift = excited = ionized = energy_sum = elastic_loss = argon_hits = 0.0
    for index in range(burn + samples):
        dt = rng.exponential(1/max_frequency, n)
        dz = u[2]*dt + 0.25*e*dt**2
        u[2] += 0.5*e*dt
        energy = (u*u).sum(axis=0)
        speed = np.sqrt(energy)
        area_x = np.clip(2e-18*(energy - E_m), 0, 2e-17)
        area_i = np.clip(1.2e-18*(energy - I_Ne), 0, 4e-17)
        draw = rng.random(n)*max_frequency/(density_per_torr*speed)
        is_x = draw < area_x
        is_i = ~is_x & (draw < area_x + area_i)
        hit = draw < area_x + area_i + elastic_area
        is_el = hit & ~is_x & ~is_i
        after = energy.copy()
        after[is_x] -= E_m
        after[is_i] = 0.5*(after[is_i] - I_Ne)
        after[is_el] *= 1 - 2*mass_ratio
        u[:, hit] = directions(hit.sum())*np.sqrt(after[hit])
        penning_births = (rng.random(is_x.sum()) < f_phi).sum()
        born = np.concatenate([after[is_i], np.full(penning_births, delta)])
        if born.size:
            place = rng.integers(n, size=born.size)
            u[:, place] = directions(born.size)*np.sqrt(born)
        if index >= burn:
            drift += dz.sum()
            excited += is_x.sum()
            ionized += is_i.sum()
            energy_sum += after.mean()
            elastic_loss += 2*mass_ratio*energy[is_el].sum()
            # Generous argon area of 1e-16 cm2 above about 11.5 eV.
            argon_hits += (argon_fraction*1e-16*density_per_torr
                           * speed[energy > 11.5].sum()/max_frequency)
    velocity = drift*max_frequency/(n*samples)
    velocity *= np.sqrt(2*const.e/const.m_e)*100
    return dict(a_i=ionized/drift, a_x=excited/drift,
                eps=energy_sum/samples, elastic=elastic_loss/(drift*e),
                argon=argon_hits/drift, velocity=velocity)


e_mix = V_mix/pd
with_penning = swarm(e_mix, f*phi, 11)
without = swarm(e_mix, 0.0, 12)
budget_errors = []
for run, f_phi in ((with_penning, f*phi), (without, 0.0)):
    predicted = excitation(e_mix, run["a_i"], f_phi, run["eps"])
    budget_errors.append(predicted/run["a_x"] - 1)
    # Counting noise is one to two percent; elastic loss is left out.
    assert abs(budget_errors[-1]) < 0.07
    assert run["a_x"] > run["a_i"]
growth_with = with_penning["a_i"] + f*phi*with_penning["a_x"]
growth_without = without["a_i"]
assert growth_with > 1.3*growth_without

# ---------- output ----------
a_i_neon, a_x_neon = coefficients(V_neon, 0.0)
a_i_mix, a_x_mix = coefficients(V_mix, f*phi)
rate_penning = k_penning*argon_fraction*density


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("CCSD, aug-cc-pVTZ plus diffuse s and p")
show("Ne triplet excitation, no spin-orbit", E_triplet, "eV")
show("Ne spin-orbit constant, estimate", zeta_Ne, "eV", 2)
show("Ar spin-orbit constant, estimate", zeta_Ar, "eV", 2)
show("Ne metastable J=2", E_m, "eV")
show("Ne metastable J=0", E_m_upper, "eV")
show("Ar ionization, no spin-orbit", I_Ar_centre, "eV")
show("Ar ionization, lowest ion level", I_Ar, "eV")
show("Ne ionization, no spin-orbit", I_Ne, "eV")
show("Penning excess delta", delta, "eV", 2)
show("Triplet minus Ar ionization, large basis",
     E_triplet - I_Ar_centre, "eV", 2)
show("Triplet minus Ar ionization, small basis",
     small_basis[0] - small_basis[2], "eV", 2)
show("Triplet minus Ar ionization, MP2, large basis",
     margin_mp2, "eV", 2)
print(f"Gap: {pressure:g} Torr, {gap:g} cm, {temperature:g} K")
show("pd", pd, "Torr cm")
show("Argon fraction", 100*argon_fraction, "%")
print(f"gamma: {gamma:g}; ln(1+1/gamma): {needed_log:.3f}")
print(f"C: {C_ion:g} 1/(cm Torr); D: {D_ion:g} sqrt(V/(cm Torr))")
print(f"phi: {phi:g}; mean electron energy: {mean_energy:g} eV")
print(f"Penning k: {k_penning:g} cm3/s; neon loss k: {k_loss:g} cm6/s")
show("Metastable diffusion coefficient", diffusion, "cm2/s")
show("Gas density", density, "1/cm3", 3)
show("Penning rate", rate_penning, "1/s", 3)
show("Competing volume loss rate", rate_loss, "1/s", 3)
show("Penning fraction f", f)
show("Penning delay", 1e6/(rate_penning + rate_loss), "us", 3)
show("Pure neon breakdown", V_neon, "V")
show("Mixture breakdown", V_mix, "V")
show("Voltage reduction", 100*(1 - V_mix/V_neon), "%", 3)
show("Penning-only estimate", V_simple, "V")
print(f"Reduced fields, neon / mixture: {V_neon/pd:.2f} / {e_mix:.2f}"
      " V/(cm Torr)")
print(f"Neon a_i, a_x: {a_i_neon:.3f}, {a_x_neon:.3f} 1/(cm Torr)")
print(f"Mixture a_i, a_x: {a_i_mix:.3f}, {a_x_mix:.3f} 1/(cm Torr)")
show("Mixture Penning term f*phi*a_x", f*phi*a_x_mix, "1/(cm Torr)", 3)
for x in (1e-5, 1e-4, 1e-3):
    print(f"Argon {100*x:g} %: f = {penning_fraction(x):.3f},"
          f" V = {breakdown(x):.1f} V")
print("Checks and neglected effects")
show("Mixture V, nearly local transport", V_local_limit, "V")
show("Mixture V, diffusing metastables", V_diffusing, "V")
show("Pure neon: metastable hits on cathode per ion", hits_per_ion, "", 2)
show("Pure neon V if each hit acts like an ion", V_neon_hits, "V")
show("Mixture V with gamma halved",
     breakdown(argon_fraction, g=gamma/2), "V")
show("Mixture V with phi halved",
     breakdown(argon_fraction, yield_m=phi/2), "V")
show("Mixture V plus first acceleration to E_m", V_mix + E_m, "V")
print("Electron simulation at mixture field, crude cross sections")
for name, run in (("With Penning", with_penning), ("Without", without)):
    print(f"{name}: a_i {run['a_i']:.3f}, a_x {run['a_x']:.3f}"
          f" 1/(cm Torr), mean energy {run['eps']:.2f} eV")
print(f"Growth with / without: {growth_with:.3f} / {growth_without:.3f}"
      " 1/(cm Torr)")
show("Largest energy-budget mismatch",
     100*max(abs(v) for v in budget_errors), "%", 2)
show("Elastic share of field work", 100*with_penning["elastic"], "%", 2)
show("Direct argon hits per neon excitation, generous",
     with_penning["argon"]/with_penning["a_x"], "", 2)
show("Electron transit time", 1e9*gap/with_penning["velocity"], "ns", 2)
print("finished without a failed check")
```

It prints:

```
CCSD, aug-cc-pVTZ plus diffuse s and p
Ne triplet excitation, no spin-orbit: 16.47 eV
Ne spin-orbit constant, estimate: 0.077 eV
Ar spin-orbit constant, estimate: 0.12 eV
Ne metastable J=2: 16.44 eV
Ne metastable J=0: 16.55 eV
Ar ionization, no spin-orbit: 15.55 eV
Ar ionization, lowest ion level: 15.5 eV
Ne ionization, no spin-orbit: 21.39 eV
Penning excess delta: 0.94 eV
Triplet minus Ar ionization, large basis: 0.92 eV
Triplet minus Ar ionization, small basis: 0.99 eV
Triplet minus Ar ionization, MP2, large basis: 1 eV
Gap: 50 Torr, 0.2 cm, 300 K
pd: 10 Torr cm
Argon fraction: 0.1 %
gamma: 0.05; ln(1+1/gamma): 3.045
C: 8 1/(cm Torr); D: 17 sqrt(V/(cm Torr))
phi: 0.5; mean electron energy: 10 eV
Penning k: 1e-10 cm3/s; neon loss k: 5e-34 cm6/s
Metastable diffusion coefficient: 3 cm2/s
Gas density: 1.61e+18 1/cm3
Penning rate: 1.61e+05 1/s
Competing volume loss rate: 1.3e+03 1/s
Penning fraction f: 0.992
Penning delay: 6.16 us
Pure neon breakdown: 270.5 V
Mixture breakdown: 121.8 V
Voltage reduction: 55 %
Penning-only estimate: 128.5 V
Reduced fields, neon / mixture: 27.05 / 12.18 V/(cm Torr)
Neon a_i, a_x: 0.304, 1.064 1/(cm Torr)
Mixture a_i, a_x: 0.061, 0.490 1/(cm Torr)
Mixture Penning term f*phi*a_x: 0.243 1/(cm Torr)
Argon 0.001 %: f = 0.554, V = 163.8 V
Argon 0.01 %: f = 0.926, V = 126.8 V
Argon 0.1 %: f = 0.992, V = 121.8 V
Checks and neglected effects
Mixture V, nearly local transport: 122.5 V
Mixture V, diffusing metastables: 125.4 V
Pure neon: metastable hits on cathode per ion: 0.15
Pure neon V if each hit acts like an ion: 263.3 V
Mixture V with gamma halved: 146.5 V
Mixture V with phi halved: 171.4 V
Mixture V plus first acceleration to E_m: 138.3 V
Electron simulation at mixture field, crude cross sections
With Penning: a_i 0.069, a_x 0.490 1/(cm Torr), mean energy 8.99 eV
Without: a_i 0.084, a_x 0.583 1/(cm Torr), mean energy 9.58 eV
Growth with / without: 0.312 / 0.084 1/(cm Torr)
Largest energy-budget mismatch: 0.9 %
Elastic share of field work: 0.34 %
Direct argon hits per neon excitation, generous: 0.031
Electron transit time: 13 ns
finished without a failed check
```
